**Cavitation and the false neck peak in Kelvin inversion**

The program examines a liquid-filled cavity behind a narrow neck and the result r_app = √[3kTL/(4πγ)], with L = ln(Nντ/ln 2). Here γ is the surface tension, N the number of molecules in the cavity, ν the attempt rate per molecule and τ the dwell time. It asserts that this formula agrees with a cavitation pressure found by numerically maximizing the bubble energy. It also asserts that the closed neck barrier and least neck length agree with an integral of the work needed to move the meniscus through the neck. In a simulated stepwise desorption, necks of mean radius 0.70 and 0.55 nm both give a peak at 1.157 nm. With cavitation switched off, the peaks separate to 0.893 and 0.764 nm, while a control with 1.70 nm necks gives 1.846 nm. The output also lists the shifts with temperature and dwell time and the sizes of several neglected effects. The largest of these is the curvature dependence of the surface tension: trial curvature lengths of ±0.1 nm move the false radius between 0.88 and 1.47 nm.

## Numerical check

```python
"""
Result under test: a liquid-filled cavity behind a narrow neck empties by
cavitation, and Kelvin inversion then returns the critical bubble radius
  r_app = sqrt(3 kB T L / (4 pi gamma)),  L = ln(N nu tau / ln 2),
whatever the neck radius, if the neck is narrow and long enough.
gamma: surface tension; N: molecules in the cavity; nu: attempts per molecule
per second; tau: dwell time at each pressure; x: relative vapour pressure.
Radii are core radii (adsorbed film excluded). Liquid data are rough values
for toluene; the geometry is chosen. SI units inside, nm in the output.
"""
from collections import namedtuple
import numpy as np
from scipy.constants import k as kB, N_A
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

nm = 1e-9
Liquid = namedtuple("Liquid", "T gamma v")
T_room, T_warm = 298.0, 318.0
gamma_room, gamma_slope = 0.028, -0.12e-3
molar_volume, expansion = 107e-6, 1.1e-3
p_sat, compressibility, skeleton_modulus = 3.8e3, 0.9e-9, 5e9
attempt_rate, dwell = 1e12, 10.0
cavity_radius, cavity_sd = 4.0 * nm, 0.4 * nm
neck_length = 5.0 * nm
room = Liquid(T_room, gamma_room, molar_volume / N_A)
warm = Liquid(T_warm, gamma_room + gamma_slope * (T_warm - T_room),
              room.v * (1 + expansion * (T_warm - T_room)))


def sphere(radius):
    return 4 * np.pi * radius**3 / 3


def bubble_energy(radius, tension, gamma, delta=0.0):
    """Grand potential of a bubble; delta is a curvature length of gamma."""
    area_term = 4 * np.pi * gamma * (radius**2 - 2 * delta * radius)
    return area_term - sphere(radius) * tension


def numeric_barrier(tension, gamma, delta=0.0):
    scale = 2 * gamma / tension
    unit = gamma * scale**2
    found = minimize_scalar(
        lambda u: -bubble_energy(u * scale, tension, gamma, delta) / unit,
        bounds=(0.5, 1.3), method="bounded", options={"xatol": 1e-9})
    return -found.fun * unit


def log_attempts(liq, volume, time=dwell, rate=attempt_rate):
    return np.log(volume / liq.v * rate * time / np.log(2))


def cavitation_ln_x(liq, log_number, delta=0.0):
    """ln x at half survival, from the numerically maximized bubble energy."""
    def excess(ln_x):
        tension = -kB * liq.T / liq.v * ln_x
        barrier = numeric_barrier(tension, liq.gamma, delta)
        return barrier / (kB * liq.T) - log_number
    kelvin_length = 2 * liq.gamma * liq.v / (kB * liq.T)
    return brentq(excess, -kelvin_length / (0.7 * nm),
                  -kelvin_length / (4 * nm), xtol=1e-12)


def kelvin_radius(liq, ln_x):
    return -2 * liq.gamma * liq.v / (kB * liq.T * ln_x)


def neck_barrier(r, length, r_star, gamma):
    """Barrier for a meniscus to pass a neck; zero when r >= r_star."""
    ratio = np.minimum(r / r_star, 1.0)
    c = np.sqrt(1 - ratio**2)
    return (4 * np.pi / 3 * gamma * r_star**2 * c**3
            + 2 * np.pi * gamma * r * length * (1 - ratio))


def neck_barrier_by_work(r, length, r_star, gamma):
    """Integral of (capillary pressure - tension) over displaced volume."""
    a, b, big = r / nm, length / nm, r_star / nm

    def work(height):
        s = a**2 + height**2
        return (4 * height / s - 2 / big) * np.pi * s / 2
    root = np.sqrt(big**2 - a**2)
    entering = quad(work, big - root, a)[0]
    column = (2 / a - 2 / big) * np.pi * a**2 * b
    leaving = quad(work, a, big + root)[0]
    return gamma * nm**2 * (entering + column + leaving)


def desorb(liq, neck_mean, neck_sd, cavitation=True):
    """Stepwise desorption of a population, read by Kelvin inversion."""
    z = np.linspace(-2, 2, 21)
    weight = np.exp(-z**2 / 2)
    necks = (neck_mean + neck_sd * z)[:, None]
    cavities = (cavity_radius + cavity_sd * z)[None, :]
    filled = weight[:, None] * weight[None, :] * cavities**3
    attempts = sphere(cavities) / liq.v * attempt_rate
    radii, losses = [], []
    for ln_x in -np.arange(0.10, 8.0, 0.02):
        tension = -kB * liq.T / liq.v * ln_x
        r_star = 2 * liq.gamma / tension
        w_neck = neck_barrier(necks, neck_length, r_star, liq.gamma)
        rate = attempts * np.exp(-w_neck / (kB * liq.T))
        if cavitation:
            w_cav = numeric_barrier(tension, liq.gamma)
            rate = rate + attempts * np.exp(-w_cav / (kB * liq.T))
        lost = -filled * np.expm1(-rate * dwell)
        filled = filled - lost
        radii.append(kelvin_radius(liq, ln_x))
        losses.append(lost.sum())
    radii, losses = np.array(radii), np.array(losses)
    mean = np.average(radii, weights=losses)
    return mean, np.sqrt(np.average((radii - mean)**2, weights=losses))


# Cavitation pressure and the radius that Kelvin inversion assigns to it
kT = kB * room.T
volume = sphere(cavity_radius)
L = log_attempts(room, volume)
ln_x_cav = cavitation_ln_x(room, L)
tension = -kT / room.v * ln_x_cav
r_app = kelvin_radius(room, ln_x_cav)
r_formula = np.sqrt(3 * kT * L / (4 * np.pi * room.gamma))
assert abs(r_app / r_formula - 1) < 1e-6
for test_tension in (2e7, 5e7, 9e7):
    closed = 16 * np.pi * room.gamma**3 / (3 * test_tension**2)
    assert abs(numeric_barrier(test_tension, room.gamma) / closed - 1) < 1e-7

# Smallest cavity for which emptying at this tension lowers the grand potential
r_drive = nm * brentq(
    lambda q: bubble_energy(q * nm, tension, room.gamma) / kT,
    1.1 * r_app / nm, 3 * r_app / nm)
assert abs(r_drive / (1.5 * r_app) - 1) < 1e-7

# Neck route: work integral against closed form, then least neck length
min_lengths = {}
for r in (0.5 * nm, 0.7 * nm, 0.9 * nm):
    direct = neck_barrier_by_work(r, neck_length, r_app, room.gamma)
    closed = neck_barrier(r, neck_length, r_app, room.gamma)
    assert abs(direct / closed - 1) < 1e-7
    w_cav = numeric_barrier(tension, room.gamma)
    h_num = nm * brentq(lambda q: (neck_barrier_by_work(
        r, q * nm, r_app, room.gamma) - w_cav) / kT, 0.0, 50.0)
    c = np.sqrt(1 - (r / r_app)**2)
    h_closed = 2 * r_app**2 * (1 - c**3) / (3 * r * (1 - r / r_app))
    assert abs(h_num / h_closed - 1) < 1e-6
    min_lengths[r] = h_num

# Populations: narrow necks, narrower necks, wide necks, cavitation off
neck_a, neck_b, neck_wide = 0.70 * nm, 0.55 * nm, 1.70 * nm
sd_narrow, sd_wide = 0.08 * nm, 0.10 * nm
z_grid = np.linspace(-2, 2, 21)
sd_factor = np.sqrt(np.average(z_grid**2, weights=np.exp(-z_grid**2 / 2)))
mean_a, width_a = desorb(room, neck_a, sd_narrow)
mean_b, width_b = desorb(room, neck_b, sd_narrow)
mean_w, width_w = desorb(room, neck_wide, sd_wide)
off_a, off_width_a = desorb(room, neck_a, sd_narrow, cavitation=False)
off_b, off_width_b = desorb(room, neck_b, sd_narrow, cavitation=False)
# Earlier pressure steps add to the exposure, hence a few per cent allowed
assert abs(mean_a / r_formula - 1) < 0.03
assert abs(mean_a / mean_b - 1) < 0.005
assert width_a < 0.5 * sd_factor * sd_narrow
assert off_a < 0.85 * mean_a and off_a - off_b > 0.08 * nm
assert 1.0 < mean_w / neck_wide < 1.15

# Heating and slower scan
mean_a_warm, _ = desorb(warm, neck_a, sd_narrow)
mean_w_warm, _ = desorb(warm, neck_wide, sd_wide)
L_warm = log_attempts(warm, volume)
heat_formula = np.sqrt(warm.T * L_warm * room.gamma
                       / (room.T * L * warm.gamma))
assert abs(mean_a_warm / mean_a / heat_formula - 1) < 0.01
assert abs(mean_w_warm / mean_w - 1) < 0.03


def shifted(log_number, delta=0.0):
    return kelvin_radius(room, cavitation_ln_x(room, log_number, delta))


r_slow = shifted(log_attempts(room, volume, time=10 * dwell))
r_big = shifted(log_attempts(room, 10 * volume))
assert abs(r_slow / r_app - 1 - np.log(10) / (2 * L)) < 0.002

# Adsorption branch: activated collapse of the vapour core of the cavity


def filling_excess(q):
    p = 2 * room.gamma / (q * cavity_radius)
    empty = bubble_energy(cavity_radius, p, room.gamma)
    return (numeric_barrier(p, room.gamma) - empty) / kT - L


r_fill = cavity_radius * brentq(filling_excess, 2 / 3, 0.9999)

# Neglected effects
r_plus, r_minus = shifted(L, 0.1 * nm), shifted(L, -0.1 * nm)
assert r_minus < r_app < r_plus
r_rate_up = shifted(log_attempts(room, volume, rate=1e3 * attempt_rate))
r_rate_down = shifted(log_attempts(room, volume, rate=1e-3 * attempt_rate))
r_centre = shifted(log_attempts(room, sphere(cavity_radius - r_app)))
mu_shift = quad(lambda s: room.v * (1 + compressibility * s * tension)
                * tension / kT, 0, 1)[0]
r_compress = kelvin_radius(room, -mu_shift)
film = room.v ** (1 / 3)


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (toluene values rough, geometry chosen)")
show("temperature", room.T, "K", 0)
show("surface tension", room.gamma * 1e3, "mN/m", 1)
show("molar volume", molar_volume * 1e6, "cm3/mol", 0)
show("cavity core radius", cavity_radius / nm, "nm", 1)
show("cavity radius spread parameter", cavity_sd / nm, "nm", 1)
show("neck length", neck_length / nm, "nm", 1)
print(f"attempt rate per molecule: {attempt_rate:.0e} 1/s")
show("dwell per pressure step", dwell, "s", 0)
print("CAVITATION")
show("molecules in cavity N", volume / room.v, "", 0)
show("L = barrier at cavitation / kT", L, "", 2)
show("liquid tension at cavitation", tension / 1e6, "MPa", 1)
show("cavitation relative pressure", np.exp(ln_x_cav))
show("false Kelvin radius = critical bubble radius", r_app / nm, "nm")
show("molecules displaced by critical bubble", sphere(r_app) / room.v, "", 0)
show("least cavity core radius for emptying at this tension", r_drive / nm, "nm", 2)
show("Kelvin relative pressure of a 0.70 nm neck",
     np.exp(ln_x_cav * r_app / neck_a), "", 4)
for r, h in min_lengths.items():
    show(f"least neck length at neck radius {r/nm:.1f} nm", h / nm, "nm", 2)
print("SIMULATED DESORPTION: Kelvin radius, mean and standard deviation")
show("true spread of narrow necks", sd_factor * sd_narrow / nm, "nm")
show("true spread of wide necks", sd_factor * sd_wide / nm, "nm")
for name, m, s in (("necks 0.70 nm", mean_a, width_a),
                   ("necks 0.55 nm", mean_b, width_b),
                   ("necks 0.70 nm, cavitation off", off_a, off_width_a),
                   ("necks 0.55 nm, cavitation off", off_b, off_width_b),
                   ("necks 1.70 nm", mean_w, width_w)):
    print(f"{name}: {m/nm:.3f} nm, {s/nm:.3f} nm")
print("DIAGNOSTICS")
show("warm temperature", warm.T, "K", 0)
show("surface tension when warm", warm.gamma * 1e3, "mN/m", 1)
show("cavitation peak shift on heating", 100 * (mean_a_warm/mean_a - 1), "%", 1)
show("wide-neck peak shift on heating", 100 * (mean_w_warm/mean_w - 1), "%", 1)
show("false radius shift, tenfold dwell", 100 * (r_slow/r_app - 1), "%", 1)
show("false radius shift, tenfold volume", 100 * (r_big/r_app - 1), "%", 1)
show("adsorption-branch radius, activated filling", r_fill / nm, "nm", 2)
print("NEGLECTED EFFECTS on the false Kelvin radius")
show("curvature length +0.1 nm gives", r_plus / nm, "nm", 2)
show("curvature length -0.1 nm gives", r_minus / nm, "nm", 2)
show("attempt rate x 1000 gives", r_rate_up / nm, "nm", 2)
show("attempt rate / 1000 gives", r_rate_down / nm, "nm", 2)
show("bubble centres kept off the wall", 100 * (r_centre/r_app - 1), "%", 1)
show("liquid compressibility, taken as constant", 100 * (r_compress/r_app - 1), "%", 1)
show("vapour-pressure term / tension",
     100 * p_sat * (1 - np.exp(ln_x_cav)) / tension, "%", 4)
show("skeleton strain scale (modulus 5 GPa, rough)",
     100 * tension / skeleton_modulus, "%", 1)
show("one-molecule film thickness", film / nm, "nm", 2)
show("false pore diameter with film added", 2 * (r_app + film) / nm, "nm", 1)
show("true 0.70 nm neck: diameter with film", 2 * (neck_a + film) / nm, "nm", 1)
print("OK")
```

It prints:

```
INPUTS (toluene values rough, geometry chosen)
temperature: 298 K
surface tension: 28.0 mN/m
molar volume: 107 cm3/mol
cavity core radius: 4.0 nm
cavity radius spread parameter: 0.4 nm
neck length: 5.0 nm
attempt rate per molecule: 1e+12 1/s
dwell per pressure step: 10 s
CAVITATION
molecules in cavity N: 1509
L = barrier at cavitation / kT: 37.62
liquid tension at cavitation: 48.7 MPa
cavitation relative pressure: 0.122
false Kelvin radius = critical bubble radius: 1.149 nm
molecules displaced by critical bubble: 36
least cavity core radius for emptying at this tension: 1.72 nm
Kelvin relative pressure of a 0.70 nm neck: 0.0316
least neck length at neck radius 0.5 nm: 0.84 nm
least neck length at neck radius 0.7 nm: 1.61 nm
least neck length at neck radius 0.9 nm: 3.43 nm
SIMULATED DESORPTION: Kelvin radius, mean and standard deviation
true spread of narrow necks: 0.072 nm
true spread of wide necks: 0.090 nm
necks 0.70 nm: 1.157 nm, 0.019 nm
necks 0.55 nm: 1.157 nm, 0.019 nm
necks 0.70 nm, cavitation off: 0.893 nm, 0.065 nm
necks 0.55 nm, cavitation off: 0.764 nm, 0.060 nm
necks 1.70 nm: 1.846 nm, 0.088 nm
DIAGNOSTICS
warm temperature: 318 K
surface tension when warm: 25.6 mN/m
cavitation peak shift on heating: 7.7 %
wide-neck peak shift on heating: 1.3 %
false radius shift, tenfold dwell: 3.0 %
false radius shift, tenfold volume: 3.0 %
adsorption-branch radius, activated filling: 3.37 nm
NEGLECTED EFFECTS on the false Kelvin radius
curvature length +0.1 nm gives: 1.47 nm
curvature length -0.1 nm gives: 0.88 nm
attempt rate x 1000 gives: 1.25 nm
attempt rate / 1000 gives: 1.04 nm
bubble centres kept off the wall: -1.4 %
liquid compressibility, taken as constant: -2.1 %
vapour-pressure term / tension: 0.0068 %
skeleton strain scale (modulus 5 GPa, rough): 1.0 %
one-molecule film thickness: 0.56 nm
false pore diameter with film added: 3.4 nm
true 0.70 nm neck: diameter with film: 2.5 nm
OK
```
